# Rashba parameter from the energy and momentum offsets of a surface band: a program that tests the result

```python
"""
Result under test: a linear-Rashba band E = E_c + s*A*k^2 +/- alpha*k has
alpha = 2*E_R/k0.
  A      hbar^2/(2 m*), in eV angstrom^2; s = +1 electron-like, -1 hole-like
  alpha  Rashba parameter, in eV angstrom
  k0     distance from branch crossing to band extremum, in 1/angstrom
  E_R    energy between branch crossing and band extremum, in eV
Bands come from numerical diagonalization of the 2x2 spin Hamiltonian; their
extrema are located numerically and compared with the derived formulas.
Extended bands size nonparabolicity, lattice periodicity and anisotropy.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

SIGMA_X = np.array([[0, 1], [1, 0]], dtype=complex)
SIGMA_Y = np.array([[0, -1j], [1j, 0]], dtype=complex)
SIGMA_Z = np.diag([1.0, -1.0]).astype(complex)
IDENTITY = np.eye(2)
HBAR2_OVER_ME = const.hbar**2 / const.m_e / const.e * 1e20  # eV angstrom^2
CROSSING_ENERGY = -0.3  # eV, arbitrary offset that must drop out


def spin_hamiltonian(even, odd_x, odd_y):
    return ((CROSSING_ENERGY + even) * IDENTITY
            + odd_x * SIGMA_Y - odd_y * SIGMA_X)


def levels(even, odd_x, odd_y=0.0):
    return np.linalg.eigvalsh(spin_hamiltonian(even, odd_x, odd_y))


def measure(cut, sign, k_max):
    """Return k0, E_R and |curvature| at the extremum of a computed band."""
    def outer(k):
        return np.min(sign * cut(k))
    grid = np.linspace(0.0, k_max, 601)
    index = int(np.argmin([outer(k) for k in grid]))
    assert 0 < index < len(grid) - 1
    found = minimize_scalar(outer, bounds=(grid[index - 1], grid[index + 1]),
                            method="bounded", options={"xatol": 1e-11})
    k_ext = found.x
    step = min(1e-3, 0.1 * k_ext)
    curvature = (outer(k_ext + step) - 2 * outer(k_ext)
                 + outer(k_ext - step)) / step**2
    return k_ext, outer(0.0) - outer(k_ext), curvature


def splitting(cut, k):
    low, high = cut(k)
    return high - low


def close(value, reference, tolerance=1e-4):
    return np.isclose(value, reference, rtol=tolerance, atol=0.0)


# Recover known parameters from computed bands of both signs.
for sign in (1, -1):
    for mass in (0.2, 0.9):
        for alpha_in in (0.3, 1.1, 3.0):
            A_in = HBAR2_OVER_ME / (2 * mass)

            def trial(k):
                return levels(sign * A_in * k**2, alpha_in * k)
            k_ext, e_ext, curv = measure(trial, sign, 0.6)
            assert close(2 * e_ext / k_ext, alpha_in)
            assert close(HBAR2_OVER_ME * k_ext**2 / (2 * e_ext), mass)
            assert close(curv * k_ext, alpha_in)
            assert close(splitting(trial, k_ext), 4 * e_ext)

# Worked example: hole-like surface band.
E_R, k0, s = 0.14, 0.126, -1
alpha = 2 * E_R / k0
mass_model = HBAR2_OVER_ME * k0**2 / (2 * E_R)
A = HBAR2_OVER_ME / (2 * mass_model)


def parabolic(k):
    return levels(s * A * k**2, alpha * k)


k_par, e_par, curv_par = measure(parabolic, s, 0.6)
assert close(k_par, k0) and close(e_par, E_R)
split_par = splitting(parabolic, k0)

# In this isotropic model the spin is perpendicular to k and reverses with k;
# tested for an oblique direction.
direction = np.array([np.cos(0.7), np.sin(0.7)])
spins = []
for k_signed in (k0, -k0):
    kx, ky = k_signed * direction
    energies, states = np.linalg.eigh(
        spin_hamiltonian(s * A * k0**2, alpha * kx, alpha * ky))
    assert np.allclose(energies, parabolic(k0), atol=1e-12)
    upper = states[:, 1]
    spins.append(np.array([np.vdot(upper, m @ upper).real
                           for m in (SIGMA_X, SIGMA_Y, SIGMA_Z)]))
assert abs(spins[0][:2] @ direction) < 1e-12
assert close(np.linalg.norm(spins[0]), 1.0)
assert np.allclose(spins[0], -spins[1], atol=1e-12)

# Error propagation against random sampling; 5% allows second-order terms.
dE, dk = 0.01, 0.01
d_alpha = alpha * np.hypot(dE / E_R, dk / k0)
rng = np.random.default_rng(4)
samples = (2 * rng.normal(E_R, dE, 200000) / rng.normal(k0, dk, 200000))
assert close(samples.std(), d_alpha, 0.05)

# Nonparabolic bands that also match a separately given curvature mass.
mass_curv = 0.7
D = HBAR2_OVER_ME * k0**2 / mass_curv
alpha_curv = HBAR2_OVER_ME * k0 / mass_curv
alpha_cubic = (3 * E_R - D / 2) / k0
gamma = (2 * E_R - D) / (2 * k0**3)
A_cubic = (3 * E_R - D) / k0**2
alpha_quartic = (8 * E_R - D) / (3 * k0)
Q = (D - 2 * E_R) / (6 * k0**4)
A_quartic = (4 * E_R - D) / (2 * k0**2)


def cubic(k):
    return levels(s * A_cubic * k**2, alpha_cubic * k + gamma * k**3)


def quartic(k):
    return levels(s * (A_quartic * k**2 + Q * k**4), alpha_quartic * k)


for band, slope in ((cubic, alpha_cubic), (quartic, alpha_quartic)):
    k_ext, e_ext, curv = measure(band, s, 1.4 * k0)
    assert close(k_ext, k0) and close(e_ext, E_R)
    assert close(HBAR2_OVER_ME / curv, mass_curv, 1e-3)
    assert close(splitting(band, 1e-4) / 2e-4, slope)
split_cubic = splitting(cubic, k0)
split_quartic = splitting(quartic, k0)
assert close(split_cubic, 8 * E_R - 2 * D)
assert close(split_quartic, 2 * (8 * E_R - D) / 3)


def turnover(derivative_coefficients):
    roots = np.roots(derivative_coefficients)
    real = roots[np.abs(roots.imag) < 1e-8].real
    return min(real[real > 1.01 * k0])


turn_cubic = turnover([-3 * gamma, 2 * A_cubic, -alpha_cubic])
turn_quartic = turnover([4 * Q, 0, 2 * A_quartic, -alpha_quartic])

# Single-harmonic periodic band on the root-3 reconstructed surface.
a_si = const.value("lattice parameter of silicon") * 1e10
a_surface = np.sqrt(3) * a_si / np.sqrt(2)
d = np.sqrt(3) * a_surface / 2
gamma_m = np.pi / d
alpha_lattice = E_R * d / np.tan(k0 * d / 2)
A_lattice = alpha_lattice * d / (2 * np.tan(k0 * d))


def periodic(k):
    return levels(s * 2 * A_lattice * (1 - np.cos(k * d)) / d**2,
                  alpha_lattice * np.sin(k * d) / d)


k_lat, e_lat, curv_lat = measure(periodic, s, 0.5)
assert close(k_lat, k0) and close(e_lat, E_R)
assert close(splitting(periodic, 1e-4) / 2e-4, alpha_lattice)
assert splitting(periodic, gamma_m) < 1e-10

# A perpendicular cut with doubled mass returns its own Rashba parameter.
mass_ratio = 2.0
for factor in (0.6, 1.0):
    def perpendicular(k):
        return levels(s * A / mass_ratio * k**2, 0.0, factor * alpha * k)
    k_perp, e_perp, _ = measure(perpendicular, s, 0.6)
    assert close(2 * e_perp / k_perp, factor * alpha)
assert close(k_perp, mass_ratio * k0) and close(e_perp, mass_ratio * E_R)

temperature = 300.0
kT = const.k * temperature / const.e

print(f"Input Rashba energy E_R = {E_R:.3f} eV")
print(f"Input momentum offset k0 = {k0:.3f} 1/angstrom")
print(f"hbar^2/m_e = {HBAR2_OVER_ME:.4f} eV angstrom^2")
print(f"Mean slope E_R/k0 = {E_R / k0:.3f} eV angstrom")
print(f"Rashba parameter alpha = {alpha:.3f} eV angstrom")
print(f"Rashba parameter alpha = {alpha * 0.1:.4f} eV nm")
print(f"Mass implied by parabolic model = {mass_model:.3f} m_e")
print(f"A = hbar^2/(2 m*) = {A:.3f} eV angstrom^2")
print(f"k0 from diagonalized band = {k_par:.5f} 1/angstrom")
print(f"E_R from diagonalized band = {e_par:.5f} eV")
print(f"Splitting at k0, parabolic model = {split_par:.3f} eV")
print(f"Assumed error of E_R = {dE:.3f} eV")
print(f"Assumed error of k0 = {dk:.3f} 1/angstrom")
print(f"Propagated error of alpha = {d_alpha:.3f} eV angstrom")
print(f"Sampled error of alpha = {samples.std():.3f} eV angstrom")
print(f"Rough curvature mass, input = {mass_curv:.1f} m_e")
print(f"D = hbar^2 k0^2/m_c = {D:.4f} eV")
print(f"alpha from k0 and curvature mass = {alpha_curv:.3f} eV angstrom")
print(f"E_R from k0 and curvature mass = {D / 2:.4f} eV")
print(f"Crossing slope, cubic spin term = {alpha_cubic:.3f} eV angstrom")
print(f"Cubic coefficient gamma = {gamma:.2f} eV angstrom^3")
print(f"Splitting at k0, cubic spin term = {split_cubic:.3f} eV")
print(f"Turnover, cubic spin term = {turn_cubic:.3f} 1/angstrom")
print(f"Crossing slope, quartic term = {alpha_quartic:.3f} eV angstrom")
print(f"Quartic coefficient Q = {Q:.2f} eV angstrom^4")
print(f"Splitting at k0, quartic term = {split_quartic:.3f} eV")
print(f"Turnover, quartic term = {turn_quartic:.3f} 1/angstrom")
print(f"Silicon lattice parameter = {a_si:.4f} angstrom")
print(f"Root-3 surface lattice constant = {a_surface:.3f} angstrom")
print(f"Row spacing d = {d:.3f} angstrom")
print(f"Gamma-M distance = {gamma_m:.3f} 1/angstrom")
print(f"k0 / Gamma-M distance = {k0 / gamma_m:.3f}")
print(f"alpha, periodic band = {alpha_lattice:.3f} eV angstrom")
print(f"Change due to periodicity = {100 * (alpha_lattice / alpha - 1):.1f} %")
print(f"Curvature mass, periodic band = {HBAR2_OVER_ME / curv_lat:.3f} m_e")
print(f"Assumed mass ratio, perpendicular cut = {mass_ratio:.1f}")
print(f"k0, perpendicular cut, same alpha = {k_perp:.3f} 1/angstrom")
print(f"E_R, perpendicular cut, same alpha = {e_perp:.3f} eV")
print(f"Temperature = {temperature:.0f} K")
print(f"Thermal energy = {kT:.4f} eV")
print(f"E_R / thermal energy = {E_R / kT:.2f}")
print("all tests passed")
```

Output:

```
Input Rashba energy E_R = 0.140 eV
Input momentum offset k0 = 0.126 1/angstrom
hbar^2/m_e = 7.6200 eV angstrom^2
Mean slope E_R/k0 = 1.111 eV angstrom
Rashba parameter alpha = 2.222 eV angstrom
Rashba parameter alpha = 0.2222 eV nm
Mass implied by parabolic model = 0.432 m_e
A = hbar^2/(2 m*) = 8.818 eV angstrom^2
k0 from diagonalized band = 0.12600 1/angstrom
E_R from diagonalized band = 0.14000 eV
Splitting at k0, parabolic model = 0.560 eV
Assumed error of E_R = 0.010 eV
Assumed error of k0 = 0.010 1/angstrom
Propagated error of alpha = 0.237 eV angstrom
Sampled error of alpha = 0.242 eV angstrom
Rough curvature mass, input = 0.7 m_e
D = hbar^2 k0^2/m_c = 0.1728 eV
alpha from k0 and curvature mass = 1.372 eV angstrom
E_R from k0 and curvature mass = 0.0864 eV
Crossing slope, cubic spin term = 2.648 eV angstrom
Cubic coefficient gamma = 26.79 eV angstrom^3
Splitting at k0, cubic spin term = 0.774 eV
Turnover, cubic spin term = 0.261 1/angstrom
Crossing slope, quartic term = 2.506 eV angstrom
Quartic coefficient Q = -70.87 eV angstrom^4
Splitting at k0, quartic term = 0.631 eV
Turnover, quartic term = 0.209 1/angstrom
Silicon lattice parameter = 5.4310 angstrom
Root-3 surface lattice constant = 6.652 angstrom
Row spacing d = 5.760 angstrom
Gamma-M distance = 0.545 1/angstrom
k0 / Gamma-M distance = 0.231
alpha, periodic band = 2.124 eV angstrom
Change due to periodicity = -4.4 %
Curvature mass, periodic band = 0.413 m_e
Assumed mass ratio, perpendicular cut = 2.0
k0, perpendicular cut, same alpha = 0.252 1/angstrom
E_R, perpendicular cut, same alpha = 0.280 eV
Temperature = 300 K
Thermal energy = 0.0259 eV
E_R / thermal energy = 5.42
all tests passed
```
